# Maxwell–Wagner Relaxation and Interfacial Charge in a Leaky Two-Layer Gate Stack: verification in Python

```python
"""Maxwell-Wagner relaxation of a leaky two-layer gate stack.

Result under test: after a voltage step V the free interface charge is
    Q(t) = Qinf (1 - exp(-t/tau)),
    tau  = (e1 d2 + e2 d1) / (s1 d2 + s2 d1),
    Qinf = V (e2 s1 - e1 s2) / (s1 d2 + s2 d1),
so an initially neutral ohmic stack stays neutral only if s1/e1 = s2/e2.
d, e, s: thickness, permittivity, conductivity; layer 1 is on the gate side.
Fields are positive from layer 1 to layer 2. All internal values are SI.
The independent road is a grid of cells with Gauss's law and charge
continuity at each node; it does not assume that charge sits at the interface.
"""
import numpy as np
from scipy import constants as pc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

NM, MV_CM, UC_CM2, S_CM, A_CM2 = 1e-9, 1e8, 1e-2, 1e2, 1e4
E0, QE = pc.epsilon_0, pc.e
N1, N2 = 6, 5                 # cells in each layer
FACE = N1 - 1                 # interior-node index of the interface


def derived(stack):
    """Closed formulas: tau, Qinf per volt, Cinf, G0, delta C."""
    d1, d2, e1, e2, s1, s2 = stack
    p, s = e1 * d2 + e2 * d1, s1 * d2 + s2 * d1
    return (p / s, (e2 * s1 - e1 * s2) / s, e1 * e2 / p, s1 * s2 / s,
            d1 * d2 * (e1 * s2 - e2 * s1)**2 / (p * s**2))


def fields(stack, volt, charge):
    """Closed formulas for the two layer fields."""
    d1, d2, e1, e2, _, _ = stack
    p = e1 * d2 + e2 * d1
    return (e2 * volt - d2 * charge) / p, (e1 * volt + d1 * charge) / p


def cells(stack):
    d1, d2, e1, e2, s1, s2 = stack
    h = np.array([d1 / N1] * N1 + [d2 / N2] * N2)
    eps = np.array([e1] * N1 + [e2] * N2)
    sig = np.array([s1] * N1 + [s2] * N2)
    return h, eps / h, sig / h


def network(c):
    """Node matrix and gate coupling for cell coefficients c."""
    k = np.diag(c[:-1] + c[1:]) - np.diag(c[1:-1], 1) - np.diag(c[1:-1], -1)
    b = np.zeros(len(c) - 1, dtype=c.dtype)
    b[0] = c[0]
    return k, b


def evolve(stack, volt, time, rho0=None, pol=0.0):
    """Grid transient: node charges, end-cell fields, terminal current."""
    h, ce, cs = cells(stack)
    ke, be = network(ce)
    ks, bs = network(cs)
    n = len(be)
    bound = np.zeros(n)
    bound[FACE] = pol
    rate = -ks @ np.linalg.inv(ke)
    source = rate @ (be * volt + bound) + bs * volt
    big = np.zeros((n + 1, n + 1))
    big[:n, :n], big[:n, n] = rate, source
    start = np.append(np.zeros(n) if rho0 is None else rho0, 1.0)
    rho = (expm(big * time) @ start)[:n]
    phi = np.linalg.solve(ke, rho + bound + be * volt)
    phidot = np.linalg.solve(ke, rate @ rho + source)
    current = cs[0] * (volt - phi[0]) - ce[0] * phidot[0]
    return rho, (volt - phi[0]) / h[0], phi[-1] / h[-1], current


def ac_response(stack, omega):
    """Grid admittance and interface charge per volt at frequency omega."""
    _, ce, cs = cells(stack)
    c = cs + 1j * omega * ce
    k, b = network(c)
    phi = np.linalg.solve(k, b)
    ke, be = network(ce)
    return c[0] * (1 - phi[0]), (ke @ phi - be)[FACE]


def close(a, b, scale, tol=1e-7):
    return abs(a - b) <= tol * abs(scale)


# Example: rough typical values for a thick HfO2/SiO2 gate insulator
d1, d2, k1, k2 = 10 * NM, 5 * NM, 20.0, 3.9
s1, s2 = 1e-14 * S_CM, 1e-16 * S_CM
V, T, pol = 2.0, 300.0, 1.0 * UC_CM2
e1, e2 = k1 * E0, k2 * E0
stack = (d1, d2, e1, e2, s1, s2)

# Transient, admittance, neutrality and polarization on varied stacks
rng = np.random.default_rng(4)
trials = [stack]
for _ in range(8):
    a, b = rng.uniform(2, 12, 2) * NM
    ka, kb = rng.uniform(3, 30, 2) * E0
    sa, sb = 10**rng.uniform(-14, -11, 2)
    trials.append((a, b, ka, kb, sa, sb))
for st in trials:
    tau_t, q_t, cinf_t, g0_t, dc_t = derived(st)
    qscale = V * cinf_t
    assert min(st[2] / st[4], st[3] / st[5]) <= tau_t
    assert tau_t <= max(st[2] / st[4], st[3] / st[5])
    for x in (0.3, 1.0, 3.0):
        rho, f1, f2, cur = evolve(st, V, x * tau_t)
        expected = q_t * V * (1 - np.exp(-x))
        assert close(rho[FACE], expected, qscale)
        assert np.max(np.abs(np.delete(rho, FACE))) < 1e-7 * qscale
        g1, g2 = fields(st, V, expected)
        assert close(f1, g1, V / st[0]) and close(f2, g2, V / st[1])
        slow = g0_t * V + dc_t * V / tau_t * np.exp(-x)
        assert close(cur, slow, qscale / tau_t)
        rho = evolve(st, V, x * tau_t, pol=pol)[0]
        expected = (q_t * V - pol) * (1 - np.exp(-x))
        assert close(rho[FACE], expected, qscale + pol)
        omega = x / tau_t
        y, q_ac = ac_response(st, omega)
        debye = g0_t + 1j * omega * (cinf_t + dc_t / (1 + 1j * x))
        assert close(y, debye, abs(y))
        assert close(q_ac, q_t / (1 + 1j * x), cinf_t)

tau, q_volt, cinf, g0, dc = derived(stack)
Qinf = q_volt * V

# Charge placed inside a layer decays with that layer's own time
seed = np.zeros(N1 + N2 - 1)
seed[2] = 1e-3
rho = evolve(stack, 0.0, 100.0, rho0=seed)[0]
assert close(rho[2], 1e-3 * np.exp(-100.0 * s1 / e1), 1e-3)
assert np.max(np.abs(np.delete(rho, [2, FACE]))) < 1e-10

# Voltage removed after full charging
charged = np.zeros_like(seed)
charged[FACE] = Qinf
rho, r1, r2, _ = evolve(stack, 0.0, 0.0, rho0=charged)
rho_late = evolve(stack, 0.0, tau, rho0=charged)[0]
assert close(rho_late[FACE], Qinf / np.e, Qinf)

# Gate-voltage shift that restores the silicon-side displacement
target = e2 * evolve(stack, V, 0.0)[2]
shift = brentq(lambda dv: e2 * evolve(stack, V + dv, 0.0, charged)[2]
               - target, -5, 5)
assert close(shift, -Qinf * d1 / e1, 1.0)

# Matching and a ten percent departure from it
s2_match = s1 * e2 / e1
matched = (d1, d2, e1, e2, s1, s2_match)
off = (d1, d2, e1, e2, s1, 1.1 * s2_match)
Q_match = evolve(matched, V, 20 * derived(matched)[0])[0][FACE]
Q_off = evolve(off, V, 20 * derived(off)[0])[0][FACE]
assert abs(Q_match) < 1e-9 * V * cinf
assert abs(Q_off) > 1e-3 * V * cinf
Q_pol = evolve(matched, 0.0, 20 * derived(matched)[0], pol=pol)[0][FACE]
assert close(Q_pol, -pol, pol)
_, p1, p2, _ = evolve(stack, 0.0, 0.0, pol=pol)

# Field-dependent conduction, conductivities fixed at the initial fields
vt = pc.k * T / QE
kopt1, kopt2 = 4.0, 2.1       # rough optical permittivities
i1, i2 = fields(stack, V, 0.0)
z1, z2 = fields(stack, V, Qinf)


def lowering(field, kopt):
    return np.sqrt(QE * abs(field) / (np.pi * E0 * kopt))


def pf_law(sig, kopt, ref):
    return lambda f: sig * f * np.exp(
        (lowering(f, kopt) - lowering(ref, kopt)) / vt)


def ohm_law(sig):
    return lambda f: sig * f


def settle(j1, j2, volt):
    """Steady charge and time to reach the fraction 1 - 1/e of it."""
    def net(q):
        f1, f2 = fields(stack, volt, q)
        return j1(f1) - j2(f2)
    final = brentq(net, -e1 * volt / d1, e2 * volt / d2, xtol=1e-15)
    if abs(final) < 1e-9:
        return final, np.nan
    return final, quad(lambda q: 1 / net(q), 0, (1 - 1 / np.e) * final)[0]


q_ohm, t_ohm = settle(ohm_law(s1), ohm_law(s2), V)
assert close(q_ohm, Qinf, Qinf) and close(t_ohm, tau, tau, 1e-6)
pf1, pf2 = pf_law(s1, kopt1, i1), pf_law(s2, kopt2, i2)
q_pf1, t_pf1 = settle(pf1, ohm_law(s2), V)
q_pf, t_pf = settle(pf1, pf2, V)
assert 0 < q_pf < q_pf1 < Qinf
pf2_match = pf_law(s2_match, kopt2, i2)
assert abs(settle(pf1, pf2_match, V)[0]) < 1e-9
q_half = settle(pf1, pf2_match, V / 2)[0]
assert abs(q_half) > 1e-3 * V * cinf

# Direct tunnelling through SiO2 at the final ohmic field
barrier, mass, attempt = 3.1, 0.42, 1e14
drop2 = z2 * d2
assert drop2 < barrier


def kappa(x_nm):
    energy = QE * (barrier - z2 * x_nm * NM)
    return np.sqrt(2 * mass * pc.m_e * energy) / pc.hbar


action = 2 * NM * quad(kappa, 0, d2 / NM)[0]
closed_action = (4 * np.sqrt(2 * mass * pc.m_e * QE) / (3 * pc.hbar * z2)
                 * (barrier**1.5 - (barrier - drop2)**1.5))
assert close(action, closed_action, action)
j_tunnel = e2 * z2 * attempt * np.exp(-action)
assert j_tunnel < 0.01 * s2 * z2

# Silicon potential drift and thermal activation
psi_drift = 2 * vt * np.log(z2 / i2)
centroid, k_si = 1 * NM, 11.7
centroid_drift = e2 * (z2 - i2) * centroid / (k_si * E0)
T_hot, activation = 358.0, 0.5
speedup = np.exp(activation * QE / pc.k * (1 / T - 1 / T_hot))
breakdown = 10.0 * MV_CM


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("HfO2 thickness d1", d1 / NM, "nm")
show("SiO2 thickness d2", d2 / NM, "nm")
show("HfO2 relative permittivity", k1)
show("SiO2 relative permittivity", k2)
show("HfO2 conductivity", s1 / S_CM, "S/cm")
show("SiO2 conductivity", s2 / S_CM, "S/cm")
show("stack voltage", V, "V")
show("temperature", T, "K")
show("HfO2 own time e1/s1", e1 / s1, "s")
show("SiO2 own time e2/s2", e2 / s2, "s")
show("stack relaxation time tau", tau, "s")
show("initial HfO2 field", i1 / MV_CM, "MV/cm")
show("initial SiO2 field", i2 / MV_CM, "MV/cm")
show("final HfO2 field", z1 / MV_CM, "MV/cm")
show("final SiO2 field", z2 / MV_CM, "MV/cm")
show("interface charge at tau", Qinf * (1 - 1 / np.e) / UC_CM2, "uC/cm2")
show("final interface charge", Qinf / UC_CM2, "uC/cm2")
show("final charge number density", Qinf / QE / 1e4, "1/cm2")
show("gate-voltage shift", shift, "V")
show("fast capacitance Cinf", cinf * 100, "uF/cm2")
show("slow capacitance delta C", dc * 100, "uF/cm2")
show("slow current at 0+", (g0 * V + dc * V / tau) / A_CM2, "A/cm2")
show("final leakage current", g0 * V / A_CM2, "A/cm2")
show("HfO2 field after V removed", r1 / MV_CM, "MV/cm")
show("SiO2 field after V removed", r2 / MV_CM, "MV/cm")
q_khz = abs(ac_response(stack, 2 * np.pi * 1e3)[1]) * V
show("charge amplitude, 2 V at 1 kHz", q_khz / UC_CM2, "uC/cm2")
show("matching SiO2 conductivity", s2_match / S_CM, "S/cm")
show("final charge, SiO2 10% above match", Q_off / UC_CM2, "uC/cm2")
show("frozen polarization", pol / UC_CM2, "uC/cm2")
show("its initial HfO2 field at V=0", p1 / MV_CM, "MV/cm")
show("its initial SiO2 field at V=0", p2 / MV_CM, "MV/cm")
show("its final charge, matched, V=0", Q_pol / UC_CM2, "uC/cm2")
show("optical permittivity HfO2 (rough)", kopt1)
show("optical permittivity SiO2 (rough)", kopt2)
show("PF exponent HfO2, initial field", lowering(i1, kopt1) / vt)
show("PF exponent SiO2, initial field", lowering(i2, kopt2) / vt)
show("final charge, PF in HfO2 only", q_pf1 / UC_CM2, "uC/cm2")
show("63% time, PF in HfO2 only", t_pf1, "s")
show("final charge, PF in both", q_pf / UC_CM2, "uC/cm2")
show("63% time, PF in both", t_pf, "s")
show("PF matched at 2 V, charge at 1 V", q_half / UC_CM2, "uC/cm2")
show("SiO2 barrier (rough)", barrier, "eV")
show("SiO2 tunnelling mass (rough)", mass, "m_e")
show("attempt rate (rough)", attempt, "1/s")
show("tunnelling exponent", action)
show("tunnelling current estimate", j_tunnel / A_CM2, "A/cm2")
show("rough SiO2 breakdown field", breakdown / MV_CM, "MV/cm")
show("final SiO2 field / breakdown", z2 / breakdown)
show("silicon surface-potential drift", psi_drift * 1e3, "mV")
show("inversion centroid depth (rough)", centroid / NM, "nm")
show("silicon relative permittivity", k_si)
show("centroid voltage drift", centroid_drift * 1e3, "mV")
show("activation energy (rough)", activation, "eV")
show("hot temperature", T_hot, "K")
show("conductivity factor when hot", speedup)
show("tau when hot", tau / speedup, "s")
print("done: every assertion held")
```

Printed output:

```
HfO2 thickness d1: 10 nm
SiO2 thickness d2: 5 nm
HfO2 relative permittivity: 20
SiO2 relative permittivity: 3.9
HfO2 conductivity: 1e-14 S/cm
SiO2 conductivity: 1e-16 S/cm
stack voltage: 2 V
temperature: 300 K
HfO2 own time e1/s1: 177.1 s
SiO2 own time e2/s2: 3453 s
stack relaxation time tau: 241.3 s
initial HfO2 field: 0.5612 MV/cm
initial SiO2 field: 2.878 MV/cm
final HfO2 field: 0.03922 MV/cm
final SiO2 field: 3.922 MV/cm
interface charge at tau: 0.8121 uC/cm2
final interface charge: 1.285 uC/cm2
final charge number density: 8.019e+12 1/cm2
gate-voltage shift: -0.7255 V
fast capacitance Cinf: 0.4969 uF/cm2
slow capacitance delta C: 0.1676 uF/cm2
slow current at 0+: 1.781e-09 A/cm2
final leakage current: 3.922e-10 A/cm2
HfO2 field after V removed: -0.5219 MV/cm
SiO2 field after V removed: 1.044 MV/cm
charge amplitude, 2 V at 1 kHz: 8.473e-07 uC/cm2
matching SiO2 conductivity: 1.95e-15 S/cm
final charge, SiO2 10% above match: -0.09666 uC/cm2
frozen polarization: 1 uC/cm2
its initial HfO2 field at V=0: -0.4063 MV/cm
its initial SiO2 field at V=0: 0.8125 MV/cm
its final charge, matched, V=0: -1 uC/cm2
optical permittivity HfO2 (rough): 4
optical permittivity SiO2 (rough): 2.1
PF exponent HfO2, initial field: 11
PF exponent SiO2, initial field: 34.37
final charge, PF in HfO2 only: 0.5274 uC/cm2
63% time, PF in HfO2 only: 186 s
final charge, PF in both: 0.2953 uC/cm2
63% time, PF in both: 65.74 s
PF matched at 2 V, charge at 1 V: 0.423 uC/cm2
SiO2 barrier (rough): 3.1 eV
SiO2 tunnelling mass (rough): 0.42 m_e
attempt rate (rough): 1e+14 1/s
tunnelling exponent: 47.89
tunnelling current estimate: 2.158e-13 A/cm2
rough SiO2 breakdown field: 10 MV/cm
final SiO2 field / breakdown: 0.3922
silicon surface-potential drift: 16 mV
inversion centroid depth (rough): 1 nm
silicon relative permittivity: 11.7
centroid voltage drift: 34.8 mV
activation energy (rough): 0.5 eV
hot temperature: 358 K
conductivity factor when hot: 22.95
tau when hot: 10.51 s
done: every assertion held
```
